# Why semilocal functionals usually overestimate off-resonant molecular conductance: a numerical check

```python
"""Why semilocal functionals usually overestimate off-resonant conductance.

Result under test: a convex semilocal energy E(N) puts the occupied level
about C/2 above minus the ionization energy I (C = curvature). The offset
from the Fermi level is then too small, and the conductance
  G = G0 GL GR / (D^2 + (GL+GR)^2/4)
is too large. D = level offset, GL and GR = contact widths, A = electron
affinity, P = image-charge stabilization midway between two electrodes.
A Hubbard dimer (hopping t, repulsion U) tests the missing discontinuity.
Energies are in eV and lengths in angstrom unless a name says otherwise.
"""
from functools import reduce
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
HARTREE = constants.physical_constants["Hartree energy in eV"][0]
G0_MICRO = constants.physical_constants["conductance quantum"][0] * 1e6
COULOMB = constants.e / (4 * np.pi * constants.epsilon_0) * 1e10
KT = constants.k * 300 / constants.e


def level_transmission(offset, left, right):
    return left * right / (offset**2 + (left + right)**2 / 4)


# Scattering through one level between two tight-binding chains.
def scattering_transmission(level, v_left, v_right, hop, energy=0.0):
    z = np.exp(1j * np.arccos(-energy / (2 * hop)))
    # unknowns: reflected amplitude, level amplitude, transmitted amplitude
    matrix = np.array([
        [energy * z + hop * z**2, v_left, 0],
        [-v_left * z, level - energy, -v_right * z],
        [0, v_right, energy * z + hop * z**2]], dtype=complex)
    source = np.array([-(energy / z + hop / z**2), v_left / z, 0])
    return abs(np.linalg.solve(matrix, source)[2])**2


for level in (-2.0, -0.3, 0.0):
    vl, vr, hop = 0.4, 0.6, 3.0
    direct = scattering_transmission(level, vl, vr, hop)
    formula = level_transmission(level, 2 * vl**2 / hop, 2 * vr**2 / hop)
    assert abs(direct / formula - 1) < 1e-10


# Exact many-electron Hamiltonians in Fock space.
def hubbard(one_body, repulsion):
    sites = len(repulsion)
    lower, sign, unit = np.array([[0., 1], [0, 0]]), np.diag([1., -1]), np.eye(2)
    ops = [reduce(np.kron, [sign] * j + [lower] + [unit] * (2 * sites - j - 1))
           for j in range(2 * sites)]
    numbers = [np.diag(op.T @ op) for op in ops]
    ham = np.zeros_like(ops[0])
    for i in range(sites):
        ham += np.diag(repulsion[i] * numbers[2 * i] * numbers[2 * i + 1])
        for j in range(sites):
            if one_body[i, j] != 0:
                for s in (0, 1):
                    ham += one_body[i, j] * ops[2*i+s].T @ ops[2*j+s]
    return ham, ops, sum(numbers[0::2]), sum(numbers[1::2])


t, U = 1.0, 4.0
dimer_h = np.array([[0, -t], [-t, 0]])
ham, ops, n_up, n_down = hubbard(dimer_h, [U, U])
particles = n_up + n_down
ground = {}
for count in (1, 2, 3):
    keep = np.flatnonzero(np.isclose(particles, count))
    ground[count] = np.linalg.eigvalsh(ham[np.ix_(keep, keep)])[0]
dimer_I = ground[1] - ground[2]
dimer_A = ground[2] - ground[3]
dimer_gap = dimer_I - dimer_A
ks_h = dimer_h + U / 2 * np.eye(2)
ks_levels = np.linalg.eigvalsh(ks_h)
ks_gap = ks_levels[1] - ks_levels[0]
jump = dimer_gap - ks_gap
assert abs(dimer_gap - 2 * (np.sqrt(4*t*t + U*U/4) - t)) < 1e-10
assert abs(ks_levels[0] + dimer_I - jump / 2) < 1e-10
assert abs(-dimer_A - ks_levels[1] - jump / 2) < 1e-10

# Many-body Green function between the two dimer sites at midgap.
grand = ham - U / 2 * np.diag(particles)
values, vectors = np.linalg.eigh(grand)
assert values[1] - values[0] > 0.1
state = vectors[:, 0]
assert abs(state @ (particles * state) - 2) < 1e-10
inverse = np.linalg.pinv(grand - values[0] * np.eye(16), rcond=1e-10)
green_exact = (-state @ ops[0] @ inverse @ ops[2].T @ state
               + state @ ops[2].T @ inverse @ ops[0] @ state)
green_ks = np.linalg.inv(U / 2 * np.eye(2) - ks_h)[0, 1]
dimer_ratio = (green_ks / green_exact)**2
assert abs(abs(green_exact) - 1 / (t + U*U / (12*t))) < 1e-10
assert abs(dimer_ratio - (1 + U*U / (12*t*t))**2) < 1e-9

# Exact tunnel splitting of two lead sites joined through the dimer.
v = 0.03
chain = np.diag([U / 2, 0, 0, U / 2])
for i, coupling in enumerate((v, t, v)):
    chain[i, i + 1] = chain[i + 1, i] = -coupling
big, _, up, down = hubbard(chain, [0, U, U, 0])
keep = np.flatnonzero(np.isclose(up, 2) & np.isclose(down, 1))
pair = np.linalg.eigvalsh(big[np.ix_(keep, keep)])[:2]
splitting = pair[1] - pair[0]
predicted_splitting = 2 * v**2 * abs(green_exact)
assert abs(splitting / predicted_splitting - 1) < 0.01


# Density-functional calculations with integer or fractional occupation.
def ground_ks(mol, grid_level):
    mf = dft.UKS(mol)
    mf.xc, mf.conv_tol, mf.grids.level = "PBE", 1e-8, grid_level
    mf.kernel()
    assert mf.converged
    return mf


def changed_ks(parent, spin, orbital, occupation):
    """Return total energy and tracked eigenvalue after changing one orbital."""
    mf = dft.UKS(parent.mol)
    mf.xc, mf.conv_tol = "PBE", 1e-8
    mf.grids, mf._eri = parent.grids, parent._eri
    projected = parent.get_ovlp() @ parent.mo_coeff[spin][:, orbital]
    electrons = parent.mol.nelec
    tracked = {}

    def occupations(mo_energy=None, mo_coeff=None):
        size = len(mo_energy[0])
        occ = np.zeros((2, size))
        occ[1 - spin, :electrons[1 - spin]] = 1
        target = int(np.argmax(abs(mo_coeff[spin].T @ projected)))
        others = [i for i in range(size) if i != target]
        full = electrons[spin] - int(orbital < electrons[spin])
        occ[spin, others[:full]] = 1
        occ[spin, target] = occupation
        tracked["index"] = target
        return occ

    mf.get_occ = occupations
    mf.kernel(dm0=np.asarray(parent.make_rdm1()))
    assert mf.converged
    return mf.e_tot * HARTREE, mf.mo_energy[spin][tracked["index"]] * HARTREE


# One electron: every net electron-electron term is self-interaction.
atom = gto.M(atom="H 0 0 0", spin=1, basis="def2-qzvpp", verbose=0)
atom_ks = ground_ks(atom, 3)
atom_hf = scf.UHF(atom).run()
h_energy = atom_ks.e_tot * HARTREE
h_level = atom_ks.mo_energy[0][0] * HARTREE
h_hf_level = atom_hf.mo_energy[0][0] * HARTREE
h_half, _ = changed_ks(atom_ks, 0, 0, 0.5)
h_bend = h_half - h_energy / 2
h_exact = -HARTREE / 2
assert abs(h_energy - h_exact) < 0.1
assert abs(h_hf_level - h_exact) < 0.03
assert h_level - h_exact > 4
assert h_bend < -0.3

# Ethylene: carbon-carbon axis along z, molecular plane x = 0.
cc, ch, angle = 1.33, 1.09, np.radians(121.5)
hy, hz = ch * np.sin(angle), cc / 2 - ch * np.cos(angle)
geometry = [("C", (0, 0, s * cc / 2)) for s in (-1, 1)]
geometry += [("H", (0, p * hy, s * hz)) for s in (-1, 1) for p in (-1, 1)]


def molecule_levels(basis):
    mol = gto.M(atom=geometry, basis=basis, verbose=0)
    mf = ground_ks(mol, 1)
    occupied = mol.nelec[0]
    cation, emptied = changed_ks(mf, 1, occupied - 1, 0.0)
    anion, _ = changed_ks(mf, 0, occupied, 1.0)
    energy = mf.e_tot * HARTREE
    result = dict(homo=mf.mo_energy[1][occupied - 1] * HARTREE,
                  lumo=mf.mo_energy[0][occupied] * HARTREE,
                  I=cation - energy, A=energy - anion, emptied=emptied)
    return mf, result


small_ks, small = molecule_levels("def2-svp")
large_ks, large = molecule_levels("def2-tzvp")
fine_ks = ground_ks(small_ks.mol, 3)
homo_index = small_ks.mol.nelec[1] - 1
grid_shift = fine_ks.mo_energy[1][homo_index] * HARTREE - small["homo"]
assert abs(grid_shift) < 0.03
assert abs(large["homo"] - small["homo"]) < 0.6
assert abs(large["I"] - small["I"]) < 0.6

# Orbital shapes: both vanish in the plane; only the LUMO changes sign along z.
points = np.array([[0, 0.3, 0.5], [1, 0, -cc/2], [1, 0, cc/2]]) / lib.param.BOHR
ao = large_ks.mol.eval_gto("GTOval_sph", points)
homo_values = ao @ large_ks.mo_coeff[1][:, homo_index]
lumo_values = ao @ large_ks.mo_coeff[0][:, homo_index + 1]
assert abs(homo_values[0]) < 1e-4 and abs(lumo_values[0]) < 1e-4
assert homo_values[1] * homo_values[2] > 0
assert lumo_values[1] * lumo_values[2] < 0

# Slope of the total energy against the half-occupied eigenvalue.
e_low, _ = changed_ks(small_ks, 1, homo_index, 0.45)
_, half_level = changed_ks(small_ks, 1, homo_index, 0.50)
e_high, _ = changed_ks(small_ks, 1, homo_index, 0.55)
slope = (e_high - e_low) / 0.10
assert abs(slope - half_level) < 0.02

curvature = large["homo"] - large["emptied"]
level_error = large["homo"] + large["I"]
assert curvature > 0
assert abs(level_error - curvature / 2) < 0.3
assert large["lumo"] < -large["A"]

# Electrode screening: quadrature of the Poisson solution and image formula.
work, separation, width = 5.0, 7.0, 0.1
image = COULOMB * np.log(2) / separation
integral = quad(lambda x: 1 - np.tanh(x), 0, 30)[0]
assert abs(COULOMB * integral / separation - image) < 1e-7
junction_curvature = curvature - 2 * image
ks_offset = -large["homo"] - work
free_offset = large["I"] - work
ref_offset = free_offset - image
assert junction_curvature > 0 and 0 < ks_offset < ref_offset
assert abs(ref_offset - ks_offset - junction_curvature / 2) < 0.3
ks_T = level_transmission(ks_offset, width, width)
ref_T = level_transmission(ref_offset, width, width)
free_T = level_transmission(free_offset, width, width)
ratio = ks_T / ref_T
assert ratio > 1 and abs(ratio / (ref_offset / ks_offset)**2 - 1) < 0.05

# Sizes of effects left out of the one-level estimate.
ks_empty = large["lumo"] + work
ref_empty = work - large["A"] - image
two_level_ratio = ((1/ks_offset + 1/ks_empty) / (1/ref_offset + 1/ref_empty))**2


def thermal_transmission(offset):
    def integrand(x):
        return level_transmission(offset + KT*x, width, width) / (4*np.cosh(x/2)**2)
    return quad(integrand, -40, 40, points=[-offset / KT] if offset < 40*KT else None,
                limit=300)[0]


thermal_change = 100 * (thermal_transmission(ks_offset) / ks_T - 1)


def leaked_charge(offset):
    return 2 / np.pi * np.arctan(width / offset)


leak_offset = brentq(lambda d: d - ks_offset - junction_curvature * leaked_charge(d),
                     ks_offset, ks_offset + 2 * junction_curvature)
leak_ratio = level_transmission(leak_offset, width, width) / ref_T
alignment = [level_transmission(ks_offset + s, width, width)
             / level_transmission(ref_offset + s, width, width) for s in (-0.5, 0.5)]


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Dimer hopping t", t)
show("Dimer repulsion U", U)
show("Dimer I", dimer_I)
show("Dimer A", dimer_A)
show("Dimer fundamental gap", dimer_gap)
show("Dimer KS gap", ks_gap)
show("Dimer missing discontinuity", jump)
show("Dimer midgap transmission, KS/exact", dimer_ratio, "")
show("Tunnel splitting, exact/predicted", splitting / predicted_splitting, "", 5)
show("H atom PBE total energy", h_energy)
show("H atom exact energy, fixed nucleus", h_exact)
show("H atom PBE eigenvalue", h_level)
show("H atom Hartree-Fock eigenvalue", h_hf_level)
show("H atom half-electron energy minus straight line", h_bend)
show("Ethylene C-C length", cc, "angstrom", 2)
show("Ethylene C-H length", ch, "angstrom", 2)
show("Ethylene C-C-H angle", np.degrees(angle), "degree", 1)
show("Ethylene SVP energy slope at half occupation", slope)
show("Ethylene SVP half-occupied eigenvalue", half_level)
show("Ethylene TZVP PBE HOMO", large["homo"])
show("Ethylene TZVP emptied-HOMO eigenvalue", large["emptied"])
show("Ethylene TZVP I from total energies", large["I"])
show("Ethylene TZVP PBE LUMO", large["lumo"])
show("Ethylene TZVP basis-confined A", large["A"])
show("HOMO basis shift, TZVP minus SVP", large["homo"] - small["homo"])
show("I basis shift, TZVP minus SVP", large["I"] - small["I"])
show("A basis shift, TZVP minus SVP", large["A"] - small["A"])
show("HOMO grid shift, SVP fine minus working", grid_shift, "eV", 4)
show("Curvature C", curvature)
show("HOMO error, eigenvalue plus I", level_error)
show("Half curvature C/2", curvature / 2)
show("Electrode work function", work)
show("Image-plane separation", separation, "angstrom", 1)
show("Width per contact", width)
show("Image stabilization P", image)
show("Junction curvature C-2P", junction_curvature)
show("PBE level offset", ks_offset)
show("Reference offset without image charge", free_offset)
show("Reference offset in junction", ref_offset)
show("PBE conductance", ks_T * 1e3, "10^-3 G0")
show("Reference conductance", ref_T * 1e3, "10^-3 G0")
show("PBE conductance", ks_T * G0_MICRO, "microsiemens", 4)
show("Reference conductance", ref_T * G0_MICRO, "microsiemens", 4)
show("Conductance ratio, PBE/reference", ratio, "", 2)
show("Squared offset ratio", (ref_offset / ks_offset)**2, "", 2)
show("Conductance ratio without image charge", ks_T / free_T, "", 2)
show("PBE LUMO offset", ks_empty)
show("Reference LUMO offset in junction", ref_empty)
show("Conductance ratio with HOMO and LUMO equally coupled", two_level_ratio, "", 2)
show("Thermal change of PBE conductance at 300 K", thermal_change, "percent", 2)
show("Leaked charge at shifted PBE level", leaked_charge(leak_offset), "electrons", 4)
show("PBE offset increase from charge leaked by HOMO alone", leak_offset - ks_offset)
show("Conductance ratio with leaked-charge shift, HOMO alone", leak_ratio, "", 2)
show("Conductance ratio, both offsets 0.5 eV smaller", alignment[0], "", 2)
show("Conductance ratio, both offsets 0.5 eV larger", alignment[1], "", 2)
print("all assertions hold")
```

It prints:

```
Dimer hopping t: 1.000 eV
Dimer repulsion U: 4.000 eV
Dimer I: -0.172 eV
Dimer A: -3.828 eV
Dimer fundamental gap: 3.657 eV
Dimer KS gap: 2.000 eV
Dimer missing discontinuity: 1.657 eV
Dimer midgap transmission, KS/exact: 5.444
Tunnel splitting, exact/predicted: 1.00123
H atom PBE total energy: -13.604 eV
H atom exact energy, fixed nucleus: -13.606 eV
H atom PBE eigenvalue: -7.584 eV
H atom Hartree-Fock eigenvalue: -13.605 eV
H atom half-electron energy minus straight line: -1.449 eV
Ethylene C-C length: 1.33 angstrom
Ethylene C-H length: 1.09 angstrom
Ethylene C-C-H angle: 121.5 degree
Ethylene SVP energy slope at half occupation: -10.671 eV
Ethylene SVP half-occupied eigenvalue: -10.671 eV
Ethylene TZVP PBE HOMO: -6.740 eV
Ethylene TZVP emptied-HOMO eigenvalue: -14.526 eV
Ethylene TZVP I from total energies: 10.647 eV
Ethylene TZVP PBE LUMO: -0.968 eV
Ethylene TZVP basis-confined A: -2.308 eV
HOMO basis shift, TZVP minus SVP: -0.128 eV
I basis shift, TZVP minus SVP: -0.004 eV
A basis shift, TZVP minus SVP: 0.622 eV
HOMO grid shift, SVP fine minus working: 0.0002 eV
Curvature C: 7.786 eV
HOMO error, eigenvalue plus I: 3.907 eV
Half curvature C/2: 3.893 eV
Electrode work function: 5.000 eV
Image-plane separation: 7.0 angstrom
Width per contact: 0.100 eV
Image stabilization P: 1.426 eV
Junction curvature C-2P: 4.934 eV
PBE level offset: 1.740 eV
Reference offset without image charge: 5.647 eV
Reference offset in junction: 4.221 eV
PBE conductance: 3.293 10^-3 G0
Reference conductance: 0.561 10^-3 G0
PBE conductance: 0.2551 microsiemens
Reference conductance: 0.0435 microsiemens
Conductance ratio, PBE/reference: 5.87
Squared offset ratio: 5.89
Conductance ratio without image charge: 10.50
PBE LUMO offset: 4.032 eV
Reference LUMO offset in junction: 5.882 eV
Conductance ratio with HOMO and LUMO equally coupled: 4.09
Thermal change of PBE conductance at 300 K: 0.22 percent
Leaked charge at shifted PBE level: 0.0334 electrons
PBE offset increase from charge leaked by HOMO alone: 0.165 eV
Conductance ratio with leaked-charge shift, HOMO alone: 4.90
Conductance ratio, both offsets 0.5 eV smaller: 8.96
Conductance ratio, both offsets 0.5 eV larger: 4.44
all assertions hold
```
